# Why Zeeman splitting alone does not suppress weak localization: verification in Python

```python
"""
Result under test: in an ideally thin film without spin-orbit or magnetic
scattering, Zeeman splitting leaves the weak-localization (WL) correction
    dsigma = -(e^2 / 2 pi^2 hbar) ln(1 + tau_phi/tau)
unchanged.  Symbols: tau elastic time, tau_phi dephasing time, D diffusion
constant, omega = (Zeeman splitting)/hbar, Gamma = spin-orbit relaxation rate
of the spin triplet, d film thickness.  Conductance G is in units of e^2/h.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, eigh_tridiagonal
from scipy.special import digamma

e, hbar, m0, kB = const.e, const.hbar, const.m_e, const.k
muB = const.physical_constants["Bohr magneton"][0]
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
one = np.eye(2)


def spin_rotor(v):
    """exp(-i v.sigma/2) for an array of rotation vectors v."""
    angle = np.linalg.norm(v, axis=-1)
    half_sinc = 0.5 * np.sinc(angle / (2 * np.pi))
    return (np.cos(angle / 2)[..., None, None] * one
            - 1j * half_sinc[..., None, None]
            * np.einsum("...k,kij->...ij", v, sigma))


# ---------- A. Lattice conductance from recursive Green functions ----------
# The film is rolled into a cylinder.  Flux along its axis bends no path; it
# only changes the phase of paths that wind around the cylinder.
WIDTH, LENGTH, SAMPLES = 8, 16, 1000
DISORDER, ZEEMAN, FLUX, SO_ANGLE = 2.2, 0.8, 0.25, 0.5


def lattice_conductance(zeeman, flux, so_angle):
    """Two-terminal G of each sample; hopping = 1, energy = band centre,
    wide-band leads, Zeeman field along x, axial flux in h/e.  Every second
    sample has an extra half quantum, which keeps time-reversal symmetry and
    cancels the odd harmonics of the h/e-periodic band-structure oscillation
    of the mean.  Even harmonics (period h/2e) remain, so the flux response
    is not a pure measure of weak localization."""
    rng = np.random.default_rng(20)
    size = 2 * WIDTH
    extra = 0.5 * (np.arange(SAMPLES) % 2)
    seam = np.exp(2j * np.pi * (flux + extra))[:, None, None]
    lead = 1j * np.eye(size)
    green, through = None, None
    for n in range(LENGTH):
        site = DISORDER * (rng.random((SAMPLES, WIDTH)) - 0.5)
        axes = rng.normal(size=(2, SAMPLES, WIDTH, 3))
        axes /= np.linalg.norm(axes, axis=-1, keepdims=True)
        along, across = spin_rotor(2 * so_angle * axes)
        h = np.zeros((SAMPLES, WIDTH, 2, WIDTH, 2), dtype=complex)
        hop = np.zeros_like(h)
        for j in range(WIDTH):
            h[:, j, :, j, :] = (site[:, j, None, None] * one
                                + 0.5 * zeeman * sigma[0])
            hop[:, j, :, j, :] = -along[:, j]
            k = (j + 1) % WIDTH
            bond = -across[:, j] * (seam if k == 0 else 1)
            h[:, j, :, k, :] = bond
            h[:, k, :, j, :] = bond.conj().swapaxes(1, 2)
        inverse = -h.reshape(SAMPLES, size, size)
        hop = hop.reshape(SAMPLES, size, size)
        if n == 0:
            inverse = inverse + lead
        else:
            inverse = inverse - hop.conj().swapaxes(1, 2) @ green @ hop
        if n == LENGTH - 1:
            inverse = inverse + lead
        green = np.linalg.inv(inverse)
        through = green if n == 0 else through @ hop @ green
    return 4 * np.sum(np.abs(through) ** 2, axis=(1, 2))


def mean_error(x):
    return x.mean(), x.std(ddof=1) / np.sqrt(len(x))


def diffusive_correction(flux):
    """WL correction of a diffusive cylinder, sum over Cooperon modes."""
    m = np.arange(1, 41)[:, None]
    n = np.arange(-4000, 4001)[None, :]
    around = 2 * np.pi * (n + 2 * flux) * LENGTH / WIDTH
    return -4 * np.sum(1 / ((np.pi * m) ** 2 + around ** 2))


G = {(z, f, s): lattice_conductance(z * ZEEMAN, f * FLUX, s * SO_ANGLE)
     for s in (0, 1) for z in (0, 1) for f in (0, 1)}
# change of G by the axial flux: WL part plus any h/2e band-structure part
recovered = {(z, s): G[z, 1, s] - G[z, 0, s] for z in (0, 1) for s in (0, 1)}
wl = {key: mean_error(val) for key, val in recovered.items()}
shift_plain = mean_error(recovered[1, 0] - recovered[0, 0])
shift_so = mean_error(recovered[1, 1] - recovered[0, 1])
sample_change = np.std(G[1, 0, 0] - G[0, 0, 0])
sample_corr = np.corrcoef(G[1, 0, 0], G[0, 0, 0])[0, 1]
expected = diffusive_correction(FLUX) - diffusive_correction(0)

print("LATTICE CYLINDERS, G in e^2/h, energies in units of the hopping")
print(f"circumference, length (sites), samples: {WIDTH}, {LENGTH}, {SAMPLES}")
print(f"disorder width {DISORDER}, Zeeman splitting {ZEEMAN}, "
      f"axial flux {FLUX} h/e, SO angle {SO_ANGLE} rad")
print(f"mean G, no fields, no SO: {G[0, 0, 0].mean():.3f}")
print(f"G recovered by flux, diffusive mode sum, no SO: {expected:+.3f}")
for (z, s), (mean, err) in wl.items():
    print(f"G recovered by flux, Zeeman {'on ' if z else 'off'}, "
          f"SO {'on ' if s else 'off'}: {mean:+.3f} +- {err:.3f}")
print(f"Zeeman-induced shift, no SO:   {shift_plain[0]:+.3f} "
      f"+- {shift_plain[1]:.3f}")
print(f"Zeeman-induced shift, with SO: {shift_so[0]:+.3f} "
      f"+- {shift_so[1]:.3f}")
print(f"std over samples of Zeeman change of G, no SO: {sample_change:.3f}")
print(f"correlation of G with and without Zeeman: {sample_corr:.3f}")
# wide range: the cylinder is only a few mean free paths long
assert 0.4 * expected < wl[0, 0][0] < 1.7 * expected
assert wl[1, 0][0] > 5 * wl[1, 0][1]
assert abs(shift_plain[0]) < 4 * shift_plain[1]
assert shift_so[0] > 4 * shift_so[1]
assert sample_change > 0.2 and sample_corr < 0.7

# ---------- B. Spin weight of a path and its reverse ----------
s1 = np.array([np.kron(s, one) for s in sigma])
s2 = np.array([np.kron(one, s) for s in sigma])
swap = 0.5 * (np.eye(4) + sum(a @ b for a, b in zip(s1, s2)))
total_spin_sq = sum((0.5 * (a + b)) @ (0.5 * (a + b)) for a, b in zip(s1, s2))


def spin_kernel(omega, gamma):
    return 0.5 * gamma * total_spin_sq + 0.5j * omega * (s1[0] - s2[0])


def rotor_weight(omega, gamma, steps=100, walks=20000):
    """Mean Tr(R R'^dagger) at time 1; SO rotation is odd under reversal."""
    rng = np.random.default_rng(5)
    dt = 1 / steps
    precession = np.array([omega * dt, 0, 0])
    forward = np.broadcast_to(one, (walks, 2, 2)).astype(complex)
    backward = forward.copy()
    for _ in range(steps):
        kick = np.sqrt(gamma * dt) * rng.normal(size=(walks, 3))
        forward = spin_rotor(precession + kick) @ forward
        backward = backward @ spin_rotor(precession - kick)
    return np.einsum("nij,nij->n", forward, backward.conj()).mean().real


print("SPIN INTERFERENCE WEIGHT Tr(R R'^dagger) at time t")
for omega_t, gamma_t in ((3.0, 0.0), (0.0, 1.0), (3.0, 1.0)):
    walk = rotor_weight(omega_t, gamma_t)
    theory = np.trace(swap @ expm(-spin_kernel(omega_t, gamma_t))).real
    print(f"omega t={omega_t:.0f}, Gamma t={gamma_t:.0f}: "
          f"random rotors {walk:.3f}, kernel {theory:.3f}")
    assert abs(walk - theory) < 0.04  # sampling error about 0.01


# ---------- C. Cooperon integral; rates in units of 1/tau_phi ----------
def wl_integral_numeric(omega, gamma, ratio):
    kernel = spin_kernel(omega, gamma)

    def integrand(u):
        x = np.exp(u)
        return x * np.trace(swap @ np.linalg.inv(x * np.eye(4) + kernel)).real
    return quad(integrand, 0, np.log(1 + ratio), epsabs=1e-9, limit=200)[0]


def wl_integral(omega, gamma, ratio):
    """Closed form; valid for omega = 0 or omega > gamma/2."""
    top = 1 + ratio
    result = 2 * np.log((top + gamma) / (1 + gamma))
    if gamma == 0:
        return result
    if omega == 0:
        return result - np.log(top * (1 + gamma) / (top + gamma))
    kappa = np.sqrt(omega ** 2 - gamma ** 2 / 4)
    return result - gamma / kappa * (np.arctan((top + gamma / 2) / kappa)
                                     - np.arctan((1 + gamma / 2) / kappa))


for w, g in ((0, 0), (17, 0), (0, 2), (5, 2), (17, 0.1)):
    assert abs(wl_integral_numeric(w, g, 1000.) - wl_integral(w, g, 1000.)) < 1e-6

# ---------- D. Worked example: ultrathin degenerate oxide layer ----------
density, mobility, mass, g_factor = 5e17, 50e-4, 0.3 * m0, 2.0
d, tau_phi, temperature, B = 2e-9, 10e-12, 2.0, 10.0
kF = np.sqrt(2 * np.pi * density)
vF = hbar * kF / mass
EF = 0.5 * mass * vF ** 2
tau = mobility * mass / e
D = 0.5 * vF ** 2 * tau
ratio = tau_phi / tau
EZ = g_factor * muB * B
omega = EZ * tau_phi / hbar
unit = e ** 2 / (2 * np.pi ** 2 * hbar)
sigma0 = density * e * mobility
dsigma = -0.5 * unit * wl_integral_numeric(0, 0, ratio)
dsigma_B = -0.5 * unit * wl_integral_numeric(omega, 0, ratio)
assert abs(dsigma_B - dsigma) < 1e-7 * abs(dsigma)
assert abs(dsigma + unit * np.log(1 + ratio)) < 1e-7 * abs(dsigma)
false_dsigma = -0.5 * unit * np.log(((1 + ratio) ** 2 + omega ** 2)
                                    / (1 + omega ** 2))
gap = 3 * (hbar * np.pi / d) ** 2 / (2 * mass)
assert EF < gap and EZ < 2 * EF

print("EXAMPLE: 2 nm layer, rough regime of ultrathin doped ZnO")
print(f"density {density * 1e-4:.1e} cm^-2, mobility {mobility * 1e4:.0f} "
      f"cm2/Vs, mass {mass / m0:.1f} m0, g {g_factor:.0f}")
print(f"thickness {d * 1e9:.0f} nm, tau_phi {tau_phi * 1e12:.0f} ps, "
      f"T {temperature:.0f} K, in-plane field {B:.0f} T")
print(f"Fermi energy {EF / e:.3f} eV, subband gap {gap / e:.3f} eV")
print(f"tau {tau * 1e15:.2f} fs, mean free path {vF * tau * 1e9:.2f} nm, "
      f"kF l {kF * vF * tau:.2f}")
print(f"D {D * 1e4:.2f} cm2/s, dephasing length "
      f"{np.sqrt(D * tau_phi) * 1e9:.1f} nm")
print(f"Zeeman splitting {EZ / e * 1e3:.3f} meV, kT "
      f"{kB * temperature / e * 1e3:.3f} meV, omega tau_phi {omega:.2f}")
print(f"e^2/(2 pi^2 hbar): {unit * 1e6:.3f} uS; ln(1+tau_phi/tau): "
      f"{np.log(1 + ratio):.3f}")
print(f"Drude sheet conductivity: {sigma0 * 1e6:.1f} uS")
print(f"WL correction at 0 T:  {dsigma * 1e6:.3f} uS")
print(f"WL correction at {B:.0f} T: {dsigma_B * 1e6:.3f} uS")
print(f"false value if Zeeman dephased WL: {false_dsigma * 1e6:.3f} uS")
print(f"false magnetoconductivity: {(false_dsigma - dsigma) * 1e6:.3f} uS")
print(f"size of correction |dsigma|/sigma0: {abs(dsigma) / sigma0:.3f}")

# ---------- E. Neglected effects for the same numbers ----------


def orbital_change(extra_rate):
    """WL conductivity change caused by an added dephasing rate."""
    a = 1 + extra_rate * tau_phi
    return unit * (np.log(1 + ratio) - np.log((a + ratio) / a))


# one-subband film: mismatch of scattering k->k' and -k'->-k, point impurities
z01 = 16 * d / (9 * np.pi ** 2)
mixing = vF * e * B * z01 / gap
mismatch_formula = 4 / 3 * mixing ** 2


def mismatch_numeric(points):
    step = d / (points + 1)
    z = step * np.arange(1, points + 1) - d / 2
    kinetic = hbar ** 2 / (2 * mass * step ** 2) / e
    states = []
    for angle in 2 * np.pi * np.arange(12) / 12:
        diag = (2 * kinetic + vF * np.cos(angle) * B * z
                + e * (B * z) ** 2 / (2 * mass))
        vec = eigh_tridiagonal(diag, -kinetic * np.ones(points - 1),
                               select="i", select_range=(0, 0))[1][:, 0]
        states.append(np.abs(vec))
    states = np.array(states)
    reverse = np.roll(states, 6, axis=0)
    fwd = states[:, None, :] * states[None, :, :]
    rev = reverse[:, None, :] * reverse[None, :, :]
    return 0.5 * np.sum((fwd - rev) ** 2) / np.sum(fwd ** 2)


mismatch = mismatch_numeric(300)
mesh_shift = abs(mismatch_numeric(150) / mismatch - 1)
assert abs(mismatch / mismatch_formula - 1) < 0.05  # higher subbands omitted
assert mesh_shift < 0.01
thin_rate = mismatch_formula / tau

# thicker film: lowest Cooperon eigenvalue with reflecting faces, in the
# diffusive limit; d is only a few mean free paths, so this is an estimate
d_thick, B_thick = 20e-9, 0.5
thick_rate = D * (e * B_thick * d_thick / hbar) ** 2 / 3
N = 400
zz = (np.arange(N) + 0.5) / N - 0.5
diag = 2.0 * N ** 2 * np.ones(N)
diag[[0, -1]] = N ** 2
diag += (2 * e * B_thick * d_thick ** 2 / hbar * zz) ** 2
lowest = eigh_tridiagonal(diag, -N ** 2 * np.ones(N - 1), select="i",
                          select_range=(0, 0))[0][0]
thick_numeric = D * lowest / d_thick ** 2
assert abs(thick_numeric / thick_rate - 1) < 0.01

# misalignment: perpendicular component, digamma formula against Landau sum
tilt_deg = 0.1
B_perp = B * np.sin(np.radians(tilt_deg))
B_phi = hbar / (4 * e * D * tau_phi)
x = B_phi / B_perp
tilt_function = digamma(0.5 + x) - np.log(x)
levels = np.arange(400000)
landau = np.log((len(levels) + x) / x) - np.sum(1 / (levels + 0.5 + x))
assert abs(landau - tilt_function) < 1e-5

so_time = 100e-12
gamma = tau_phi / so_time
so_change = -0.5 * unit * (wl_integral(omega, gamma, ratio)
                           - wl_integral(0, gamma, ratio))
F_int = 0.3
interaction = -0.5 * unit * F_int * np.log(EZ / (kB * temperature))
polar = EZ / (2 * EF)
tau_change = 0.5 * unit * abs(np.log(1 - polar ** 2))  # if tau ~ energy

print("NEGLECTED EFFECTS: change of conductivity by the field")
print(f"2 nm film, subband mixing amplitude: {mixing:.2e}")
print(f"its mismatch per collision: formula {mismatch_formula:.3e}, "
      f"diagonalization {mismatch:.3e}")
print(f"mesh shift of the diagonalization (150 to 300 points): "
      f"{100 * mesh_shift:.3f} %")
print(f"2 nm film, orbital rate {thin_rate:.2e} 1/s, change "
      f"{orbital_change(thin_rate) * 1e6:+.3f} uS")
print(f"tilt {tilt_deg} deg: B_perp {B_perp * 1e3:.2f} mT, B_phi "
      f"{B_phi * 1e3:.2f} mT, change {unit * tilt_function * 1e6:+.3f} uS")
print(f"spin-orbit time {so_time * 1e12:.0f} ps (assumed, isotropic): Zeeman change "
      f"{so_change * 1e6:+.3f} uS")
print(f"interaction estimate from the bare logarithm, F={F_int} (assumed): {interaction * 1e6:+.2f} uS")
print(f"E_Z/(2 E_F) {polar:.2e}; size if tau ~ energy: "
      f"{tau_change * 1e6:.1e} uS")
print(f"contrast film {d_thick * 1e9:.0f} nm at {B_thick} T: orbital rate "
      f"{thick_rate:.3e} 1/s (eigenvalue {thick_numeric:.3e})")
print(f"contrast film, orbital change in the diffusive limit: "
      f"{orbital_change(thick_rate) * 1e6:+.2f} uS")
print("all assertions hold")
```

Printed output:

```
LATTICE CYLINDERS, G in e^2/h, energies in units of the hopping
circumference, length (sites), samples: 8, 16, 1000
disorder width 2.2, Zeeman splitting 0.8, axial flux 0.25 h/e, SO angle 0.5 rad
mean G, no fields, no SO: 3.075
G recovered by flux, diffusive mode sum, no SO: +0.309
G recovered by flux, Zeeman off, SO off: +0.168 +- 0.022
G recovered by flux, Zeeman off, SO on : -0.152 +- 0.013
G recovered by flux, Zeeman on , SO off: +0.176 +- 0.016
G recovered by flux, Zeeman on , SO on : +0.003 +- 0.010
Zeeman-induced shift, no SO:   +0.008 +- 0.028
Zeeman-induced shift, with SO: +0.155 +- 0.016
std over samples of Zeeman change of G, no SO: 0.822
correlation of G with and without Zeeman: 0.120
SPIN INTERFERENCE WEIGHT Tr(R R'^dagger) at time t
omega t=3, Gamma t=0: random rotors 2.000, kernel 2.000
omega t=0, Gamma t=1: random rotors 0.096, kernel 0.104
omega t=3, Gamma t=1: random rotors 0.694, kernel 0.698
EXAMPLE: 2 nm layer, rough regime of ultrathin doped ZnO
density 5.0e+13 cm^-2, mobility 50 cm2/Vs, mass 0.3 m0, g 2
thickness 2 nm, tau_phi 10 ps, T 2 K, in-plane field 10 T
Fermi energy 0.399 eV, subband gap 0.940 eV
tau 8.53 fs, mean free path 5.83 nm, kF l 10.34
D 19.95 cm2/s, dephasing length 141.2 nm
Zeeman splitting 1.158 meV, kT 0.172 meV, omega tau_phi 17.59
e^2/(2 pi^2 hbar): 12.331 uS; ln(1+tau_phi/tau): 7.068
Drude sheet conductivity: 400.5 uS
WL correction at 0 T:  -87.156 uS
WL correction at 10 T: -87.156 uS
false value if Zeeman dephased WL: -51.781 uS
false magnetoconductivity: 35.376 uS
size of correction |dsigma|/sigma0: 0.218
NEGLECTED EFFECTS: change of conductivity by the field
2 nm film, subband mixing amplitude: 2.62e-03
its mismatch per collision: formula 9.160e-06, diagonalization 9.016e-06
mesh shift of the diagonalization (150 to 300 points): 0.026 %
2 nm film, orbital rate 1.07e+09 1/s, change +0.132 uS
tilt 0.1 deg: B_perp 17.45 mT, B_phi 8.25 mT, change +1.557 uS
spin-orbit time 100 ps (assumed, isotropic): Zeeman change -0.535 uS
interaction estimate from the bare logarithm, F=0.3 (assumed): -3.52 uS
E_Z/(2 E_F) 1.45e-03; size if tau ~ energy: 1.3e-05 uS
contrast film 20 nm at 0.5 T: orbital rate 1.535e+11 1/s (eigenvalue 1.534e+11)
contrast film, orbital change in the diffusive limit: +11.45 uS
all assertions hold
```
